# The One-Fifth Law for Magnetic Droplets around Carriers in Antiferromagnetic Oxides: test program

```python
# Result under test: a carrier in a ferromagnetic droplet inside a simple cubic
# antiferromagnet has its energy minimum at R/a = (pi*t/(2*eps))**(1/5).
# a: lattice spacing; t: hopping; eps = 6*J*S^2: exchange cost per droplet site;
# J: exchange per bond (each bond once); S: core spin; ratio = t/eps.
# Lengths are in units of a and energies in units of t unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh

pi = np.pi


def radius_formula(ratio):
    return (pi * ratio / 2) ** 0.2


def confined_level(radius, ang=0, n=400):
    """Lowest level of -u'' + ang(ang+1)u/r^2 in a hard sphere."""
    h = radius / n
    r = h * np.arange(1, n)
    diagonal = 2 / h**2 + ang * (ang + 1) / r**2
    off = -np.ones(n - 2) / h**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def droplet_energy(radius, ratio):
    return -6 + confined_level(radius) + 4 * pi / 3 * radius**3 / ratio


def numerical_minimum(ratio):
    res = minimize_scalar(lambda r: droplet_energy(r, ratio),
                          bounds=(0.3, 40), method='bounded',
                          options={'xatol': 1e-7})
    return res.x, res.fun


# Band curvature at the bottom: energy must rise as k^2 (units t, a).
dk = 1e-3
band_curvature = (2 * (-2 * np.cos(dk)) - 2 * (-2.0)) / dk**2
assert abs(band_curvature / 2 - 1) < 1e-5

# Continuum minimum from the differential equation against the formula.
ratios = np.logspace(1, 5, 9)
numeric_radii = np.array([numerical_minimum(x)[0] for x in ratios])
assert np.allclose(numeric_radii, radius_formula(ratios), rtol=1e-3)
continuum_slope = np.polyfit(np.log(ratios), np.log(numeric_radii), 1)[0]
assert abs(continuum_slope - 0.2) < 1e-3

# Stability threshold from the numerical minimum against the closed form.
threshold = brentq(lambda x: numerical_minimum(x)[1], 3, 30, xtol=1e-6)
threshold_formula = 2 / pi * (5 * pi**2 / 18) ** 2.5
assert abs(threshold / threshold_formula - 1) < 1e-3

# Exchange cost by summing every bond of a periodic antiferromagnet.
L = 20
g = np.indices((L, L, L))
even = g.sum(axis=0) % 2 == 0
dist2 = ((g - L // 2) ** 2).sum(axis=0)


def bond_sum(spins):
    return sum((spins * np.roll(spins, 1, axis)).sum() for axis in range(3))


neel = np.where(even, -1, 1)
test_radius = 8.2
inside = even & (dist2 <= test_radius**2)
with_droplet = np.where(inside, 1, neel)
bond_cost = bond_sum(with_droplet) - bond_sum(neel)  # units J*S^2
assert bond_cost == 12 * inside.sum()
continuum_cost = 6 * 4 * pi / 3 * test_radius**3
assert abs(bond_cost / continuum_cost - 1) < 0.05  # lattice-point scatter

# Actual lattice droplets with no hopping between antiparallel spins.
# The carrier lives on reversed sites and on all their neighbours.
half = 12
side = 2 * half + 1
axis_values = np.arange(-half, half + 1)
sites = np.array(np.meshgrid(axis_values, axis_values, axis_values,
                             indexing='ij')).reshape(3, -1).T
site_r2 = (sites**2).sum(axis=1)
site_parity = sites.sum(axis=1) % 2
strides = np.array([side * side, side, 1])
steps = np.concatenate([strides, -strides])


def lattice_level(reversed_index):
    count = len(reversed_index)
    rows = np.repeat(np.arange(count), 6)
    cols = (reversed_index[:, None] + steps[None, :]).ravel()
    hop = csr_matrix((np.ones(6 * count), (rows, cols)),
                     shape=(count, side**3))
    two_hop = (hop @ hop.T).tocsr()
    if count < 60:
        top = np.linalg.eigvalsh(two_hop.toarray())[-1]
    else:
        top = eigsh(two_hop, k=1, which='LA', v0=np.ones(count),
                    tol=1e-8, return_eigenvectors=False)[0]
    return -np.sqrt(top)


counts, levels = [], []
for parity in (0, 1):
    for r2 in np.unique(site_r2[(site_parity == parity) & (site_r2 <= 121)]):
        chosen = np.flatnonzero((site_parity == parity) & (site_r2 <= r2))
        counts.append(len(chosen))
        levels.append(lattice_level(chosen))
counts, levels = np.array(counts), np.array(levels)
lattice_radii = (3 * 2 * counts / (4 * pi)) ** (1 / 3)
large = lattice_radii > 4
wall_shifts = pi / np.sqrt(levels[large] + 6) - lattice_radii[large]
wall_shift = wall_shifts.mean()
assert 0 < wall_shift < 1.2 and wall_shifts.std() < 0.2

fit_ratios = np.logspace(np.log10(300), np.log10(2e4), 80)
best_radii = np.array([lattice_radii[np.argmin(levels + 2 * counts / x)]
                       for x in fit_ratios])
raw_slope = np.polyfit(np.log(fit_ratios), np.log(best_radii), 1)[0]
corrected = (best_radii + wall_shift) ** 0.6 * best_radii**0.4
corrected_slope = np.polyfit(np.log(fit_ratios), np.log(corrected), 1)[0]
raw_quotient = best_radii / radius_formula(fit_ratios)
corrected_quotient = (corrected / radius_formula(fit_ratios)).mean()
# Discrete shells make the best radius jump by a few per cent.
assert abs(corrected_slope - 0.2) < 0.02
assert abs(corrected_quotient - 1) < 0.04
low_quotient, high_quotient = raw_quotient[:20].mean(), raw_quotient[-20:].mean()
assert low_quotient < high_quotient < 1.02

# Worked example: chosen round parameters.
a_nm, t_eV, J_eV, S = 0.4, 0.2, 1e-3, 1.5
hund_eV, kappa_static, kappa_optical = 3.0, 20.0, 5.0
temperature, field_MV_cm = 20.0, 1.0
eps_eV = 6 * J_eV * S**2
ratio = t_eV / eps_eV
R = radius_formula(ratio)
R_nm = R * a_nm
mass = const.hbar**2 / (2 * t_eV * const.e * (a_nm * 1e-9) ** 2) / const.m_e
kinetic = pi**2 * t_eV / R**2
exchange = 4 * pi / 3 * R**3 * eps_eV
total = -6 * t_eV + kinetic + exchange
R_num, E_num = numerical_minimum(ratio)
kinetic_num = confined_level(R_num)
exchange_num = E_num + 6 - kinetic_num
assert abs(exchange_num / kinetic_num - 2 / 3) < 1e-3
assert abs(total / t_eV - E_num) < 1e-3
d = 0.01 * R
curvature = (droplet_energy(R + d, ratio) + droplet_energy(R - d, ratio)
             - 2 * droplet_energy(R, ratio)) / d**2
assert abs(curvature * R**2 / (10 * kinetic / t_eV) - 1) < 5e-3

best = np.argmin(levels + 2 * counts / ratio)
hard_lattice_eV = t_eV * (levels[best] + 2 * counts[best] / ratio)

# Leakage: antiparallel sites carry a low and a high Hund multiplet.
# weight = 1/(2S+1) for quantum core spins, 0 for classical ones.
B = 12
grid = np.indices((B, B, B))
labels = np.arange(B**3).reshape(B, B, B)
hop_rows, hop_cols = [], []
for axis in range(3):
    for step in (1, -1):
        hop_rows.append(labels.ravel())
        hop_cols.append(np.roll(labels, step, axis).ravel())
hop_rows, hop_cols = np.concatenate(hop_rows), np.concatenate(hop_cols)
hopping = csr_matrix((-t_eV * np.ones(len(hop_rows)), (hop_rows, hop_cols)),
                     shape=(B**3, B**3))
box_r2 = ((grid - B // 2) ** 2).sum(axis=0).ravel()
box_parity = (grid.sum(axis=0) % 2).ravel()


def leaky_level(parity, r2, weight):
    """Carrier level; r2 = -1 means no droplet."""
    anti = np.flatnonzero((box_parity == parity) & (box_r2 > r2))
    n = B**3
    low_amplitude = np.ones(n)
    low_amplitude[anti] = np.sqrt(weight)
    rows = np.concatenate([np.arange(n), n + np.arange(len(anti))])
    cols = np.concatenate([np.arange(n), anti])
    vals = np.concatenate([low_amplitude,
                           np.full(len(anti), np.sqrt(1 - weight))])
    embed = csr_matrix((vals, (rows, cols)), shape=(n + len(anti), n))
    onsite = np.concatenate([np.zeros(n), np.full(len(anti), hund_eV)])
    ham = (embed @ hopping @ embed.T + diags(onsite)).tocsr()
    return eigsh(ham, k=1, which='SA', v0=np.ones(len(onsite)),
                 tol=1e-8, return_eigenvectors=False)[0]


def leakage_study(weight):
    free = leaky_level(0, -1, weight)
    root = brentq(lambda E: E - 36 * t_eV**2 * (weight / E
                  + (1 - weight) / (E - hund_eV)), -6 * t_eV, -1e-3)
    assert abs(free - root) < 1e-5
    rows = []
    for r2 in (0, 1, 2, 3, 4, 5, 6, 8, 9):
        parity = r2 % 2
        number = int(((box_parity == parity) & (box_r2 <= r2)).sum())
        gain = free - leaky_level(parity, r2, weight)
        rows.append((number, gain))
    numbers, gains = np.array(rows).T
    change = 2 * eps_eV * numbers - gains
    k = np.argmin(change)
    usable = gains > 1e-6
    critical = np.min(2 * numbers[usable] * t_eV / gains[usable])
    return free, int(numbers[k]), change[k], critical


classical = leakage_study(0.0)
quantum = leakage_study(1 / (2 * S + 1))

# Electrostatic effects: donor attraction and lattice polarization.
e2 = const.e / (4 * pi * const.epsilon_0) * 1e9  # e^2 (Gaussian), eV nm


def charge_inside(x):
    return x - np.sin(2 * pi * x) / (2 * pi)


inverse_r = quad(lambda x: 2 * np.sin(pi * x) ** 2 / x, 0, 1)[0]
self_repulsion = quad(lambda x: 4 * np.sin(pi * x) ** 2
                      * charge_inside(x) / x, 0, 1)[0]
donor_strength = e2 * inverse_r / kappa_static
polar_strength = e2 * self_repulsion / 2 * (1 / kappa_optical - 1 / kappa_static)


def radius_with_attraction(strength):
    def energy(r_nm):
        r = r_nm / a_nm
        return (pi**2 * t_eV / r**2 + 4 * pi / 3 * r**3 * eps_eV
                - strength / r_nm)
    return minimize_scalar(energy, bounds=(0.1, 3), method='bounded',
                           options={'xatol': 1e-8}).x


kT = const.k * temperature / const.e
thermal_spread = np.sqrt(kT / (10 * kinetic))
neel_K = 2 * J_eV * S * (S + 1) * const.e / const.k
level_gap = t_eV * (confined_level(R, ang=1) - confined_level(R))
assert level_gap > 0
field_energy = field_MV_cm * 0.1 * R_nm  # 1 MV/cm = 0.1 V/nm

print(f"Continuum numerical exponent: {continuum_slope:.5f}")
print(f"Stability threshold t/eps, continuum: {threshold:.3f}")
print(f"Threshold radius R/a: {radius_formula(threshold):.3f}")
print(f"Bond-sum cost / continuum cost: {bond_cost / continuum_cost:.4f}")
print(f"Lattice wall shift d/a: {wall_shift:.3f}")
print(f"Scatter of wall shift d/a: {wall_shifts.std():.3f}")
print(f"Lattice fit range t/eps: {fit_ratios[0]:.0f} to {fit_ratios[-1]:.0f}")
print(f"Lattice exponent, raw radius: {raw_slope:.4f}")
print(f"Lattice exponent, wall-corrected: {corrected_slope:.4f}")
print(f"Lattice/formula radius, low quarter: {low_quotient:.3f}")
print(f"Lattice/formula radius, high quarter: {high_quotient:.3f}")
print(f"Corrected lattice/formula radius: {corrected_quotient:.3f}")
print(f"Input a: {a_nm:.2f} nm")
print(f"Input t: {t_eV:.3f} eV")
print(f"Input J: {J_eV * 1e3:.2f} meV")
print(f"Input S: {S:.1f}")
print(f"Input Hund splitting: {hund_eV:.1f} eV")
print(f"Input dielectric constants: {kappa_static:.0f}, {kappa_optical:.0f}")
print(f"Input temperature: {temperature:.0f} K")
print(f"Band mass: {mass:.3f} electron masses")
print(f"Exchange cost eps: {eps_eV * 1e3:.2f} meV per site")
print(f"Ratio t/eps: {ratio:.3f}")
print(f"Droplet radius R0/a: {R:.3f}")
print(f"Droplet radius R0: {R_nm:.3f} nm")
print(f"Sites in continuum droplet: {4 * pi / 3 * R**3:.1f}")
print(f"Reversed spins, continuum: {2 * pi / 3 * R**3:.1f}")
print(f"Band-bottom energy -6t: {-6 * t_eV:.3f} eV")
print(f"Confinement energy: {kinetic:.4f} eV")
print(f"Exchange energy: {exchange:.4f} eV")
print(f"Total energy, continuum: {total:.4f} eV")
print(f"Hard-wall lattice reversed spins: {counts[best]}")
print(f"Hard-wall lattice radius R/a: {lattice_radii[best]:.3f}")
print(f"Hard-wall lattice total energy: {hard_lattice_eV:.4f} eV")
for name, data in (("classical", classical), ("quantum", quantum)):
    print(f"Free carrier, {name} leakage: {data[0]:.4f} eV")
    print(f"Best reversed spins, {name} leakage: {data[1]}")
    print(f"Droplet minus free, {name}: {data[2]:.4f} eV")
    print(f"Critical t/eps, {name} leakage: {data[3]:.2f}")
print(f"Critical J, quantum leakage: "
      f"{t_eV / quantum[3] / (6 * S**2) * 1e3:.3f} meV")
print(f"Donor attraction at R0: {donor_strength / R_nm:.3f} eV")
print(f"Polarization energy at R0: {polar_strength / R_nm:.3f} eV")
print(f"Radius with donor: {radius_with_attraction(donor_strength):.3f} nm")
print(f"Radius with polarization: {radius_with_attraction(polar_strength):.3f} nm")
print(f"Radius with both: "
      f"{radius_with_attraction(donor_strength + polar_strength):.3f} nm")
print(f"Thermal energy: {kT * 1e3:.3f} meV")
print(f"Thermal radius spread: {100 * thermal_spread:.2f} percent")
print(f"Mean-field Neel temperature: {neel_K:.1f} K")
print(f"Gap to first excited level: {level_gap:.3f} eV")
print(f"Field energy eFR0 at {field_MV_cm:.0f} MV/cm: {field_energy:.4f} eV")
print("success")
```

Output:

```
Continuum numerical exponent: 0.20000
Stability threshold t/eps, continuum: 7.923
Threshold radius R/a: 1.656
Bond-sum cost / continuum cost: 1.0019
Lattice wall shift d/a: 0.512
Scatter of wall shift d/a: 0.019
Lattice fit range t/eps: 300 to 20000
Lattice exponent, raw radius: 0.2149
Lattice exponent, wall-corrected: 0.2024
Lattice/formula radius, low quarter: 0.915
Lattice/formula radius, high quarter: 0.953
Corrected lattice/formula radius: 0.993
Input a: 0.40 nm
Input t: 0.200 eV
Input J: 1.00 meV
Input S: 1.5
Input Hund splitting: 3.0 eV
Input dielectric constants: 20, 5
Input temperature: 20 K
Band mass: 1.191 electron masses
Exchange cost eps: 13.50 meV per site
Ratio t/eps: 14.815
Droplet radius R0/a: 1.877
Droplet radius R0: 0.751 nm
Sites in continuum droplet: 27.7
Reversed spins, continuum: 13.8
Band-bottom energy -6t: -1.200 eV
Confinement energy: 0.5605 eV
Exchange energy: 0.3737 eV
Total energy, continuum: -0.2658 eV
Hard-wall lattice reversed spins: 6
Hard-wall lattice radius R/a: 1.420
Hard-wall lattice total energy: -0.6126 eV
Free carrier, classical leakage: -0.4209 eV
Best reversed spins, classical leakage: 6
Droplet minus free, classical: -0.2286 eV
Critical t/eps, classical leakage: 2.85
Free carrier, quantum leakage: -0.7605 eV
Best reversed spins, quantum leakage: 1
Droplet minus free, quantum: 0.0251 eV
Critical t/eps, quantum leakage: 23.20
Critical J, quantum leakage: 0.639 meV
Donor attraction at R0: 0.234 eV
Polarization energy at R0: 0.257 eV
Radius with donor: 0.718 nm
Radius with polarization: 0.715 nm
Radius with both: 0.679 nm
Thermal energy: 1.723 meV
Thermal radius spread: 1.75 percent
Mean-field Neel temperature: 87.0 K
Gap to first excited level: 0.586 eV
Field energy eFR0 at 1 MV/cm: 0.0751 eV
success
```
